# Phonon free path from the conductivity of a thin silicon film: a numerical check

```python
"""
Result under test: in-plane heat conduction in a film with diffuse walls.
  F(delta) = 1 - 3/(8 delta) + 3/(2 delta) [E3(delta) - E5(delta)]
F     : film conductivity / bulk conductivity, for one phonon free path
delta : film thickness / free path;  E3, E5 : exponential integrals
Inverting F gives a free path. For a spread of paths, the inverted path is
never below the mean path weighted by heat capacity times speed.
mu is the cosine to the film normal; p is the specular wall fraction.
Lengths are in nm unless a name says otherwise.
Silicon inputs are rough typical values near room temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn


def thin_series(delta):
    log_part = np.log(1 / delta) + 1 - np.euler_gamma
    return 0.75 * delta * log_part + delta**2 / 2


def film_ratio(delta):
    """Closed form; the series avoids cancellation at tiny delta."""
    delta = np.asarray(delta, dtype=float)
    safe = np.maximum(delta, 1e-3)
    closed = 1 - 3 / (8 * safe) + 1.5 / safe * (expn(3, safe) - expn(5, safe))
    return np.where(delta < 1e-3, thin_series(delta), closed)


def gauss01(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def specular_ratio(delta, p, n=200):
    """Film ratio with specular fraction p, by quadrature over mu = u^4."""
    u, w = gauss01(n)
    mu, weight = u**4, 4 * u**3 * w
    delta = np.atleast_1d(delta)[:, None]
    p = np.atleast_1d(p)[:, None]
    lost = -np.expm1(-delta / mu)
    wall = (mu / delta) * (1 - p) * lost / (1 - p + p * lost)
    return 1.5 * np.sum(weight * (1 - mu**2) * (1 - wall), axis=1)


def transport_ratio(delta, p=0.0, cells=4000):
    """Finite-difference solution of mu dg/dz = delta (1-g), 0<z<1."""
    mu, w = gauss01(64)
    a = mu * cells + delta / 2
    b = mu * cells - delta / 2

    def march(start):
        g, total = start.copy(), np.zeros_like(mu)
        for _ in range(cells):
            new = (b * g + delta) / a
            total += (g + new) / 2
            g = new
        return g, total / cells

    end, mean = march(np.zeros_like(mu))
    if p > 0:
        # the end value is linear in the start value, and g = 1 is stationary
        start = p * end / (1 - p * (1 - end))
        end, mean = march(start)
        assert np.allclose(start, p * end, atol=1e-10)
    return 1.5 * np.sum(w * (1 - mu**2) * mean)


def invert_path(ratio, thickness, p=None):
    def gap(log_delta):
        delta = np.exp(log_delta)
        if p is None:
            return float(film_ratio(delta)) - ratio
        return float(specular_ratio(delta, p)[0]) - ratio
    return thickness / np.exp(brentq(gap, np.log(1e-7), np.log(1e4)))


# ---------- inputs ----------
thickness = 20.0
ratio = 0.15
k_bulk = 148.0            # W/(m K)
heat_capacity = 1.66e6    # J/(m^3 K)
sound_speed = 6200.0      # m/s
temperature = 300.0       # K
lattice_constant = 0.543  # nm
roughness = 0.3           # nm, rms

# ---------- gray inversion ----------
path_kin = 3 * k_bulk / (heat_capacity * sound_speed) * 1e9
path_fs = invert_path(ratio, thickness)
delta_fs = thickness / path_fs
ratio_from_kin = float(film_ratio(thickness / path_kin))
path_thick = 8 * thickness * (1 - ratio) / 3
ratio_at_thick = float(film_ratio(thickness / path_thick))

for delta in (delta_fs, 0.5, 2.0):
    assert abs(transport_ratio(delta) - film_ratio(delta)) < 2e-4
    direct = 1 - 1.5 / delta * quad(
        lambda m: (m - m**3) * -np.expm1(-delta / m), 0, 1, epsabs=1e-12)[0]
    assert abs(direct - film_ratio(delta)) < 1e-8
    assert abs(specular_ratio(delta, 0.0)[0] - direct) < 1e-6
    assert abs(transport_ratio(delta, 0.5)
               - specular_ratio(delta, 0.5)[0]) < 3e-4
transport_value = transport_ratio(delta_fs)

for delta in (0.01, 0.06):
    direct = 1 - 1.5 / delta * quad(
        lambda m: (m - m**3) * -np.expm1(-delta / m), 0, 1,
        epsabs=1e-13, limit=200)[0]
    assert abs(direct - thin_series(delta)) < delta**3 * np.log(1 / delta)
assert abs(transport_ratio(8.0, cells=16000) - (1 - 3 / 64)) < 5e-4
assert np.all(np.diff(film_ratio(np.geomspace(1e-5, 1e3, 400))) > 0)
assert ratio_at_thick > 2 * ratio   # thick-film formula fails here

iterates = [0.1]
for _ in range(14):
    x = iterates[-1]
    log_part = np.log(1 / x) + 1 - np.euler_gamma
    iterates.append(4 / 3 * (ratio - x**2 / 2) / log_part)
assert abs(iterates[-1] / delta_fs - 1) < 2e-3

# ---------- concavity and the inequality for spread paths ----------
paths = np.linspace(2, 1000, 500)
assert np.all(np.diff(paths * film_ratio(thickness / paths), 2) < 0)
rng = np.random.default_rng(7)
for _ in range(200):
    spread = np.exp(rng.normal(4.0, 1.5, 8))
    share = rng.dirichlet(np.ones(8))
    mean_path = np.sum(share * spread)
    film = np.sum(share * spread * film_ratio(thickness / spread)) / mean_path
    assert invert_path(film, thickness) > mean_path

# ---------- acoustic model: three equal branches, sine dispersion ----------
cell_volume = (lattice_constant * 1e-9)**3 / 4
q_edge = (6 * np.pi**2 / cell_volume)**(1 / 3)
omega_top = 2 * sound_speed * q_edge / np.pi


def omega_of(y):
    return omega_top * np.sin(np.pi * y / 2)


def acoustic_model(power, n=400):
    """Scattering rate ~ omega^power, scaled to the bulk conductivity."""
    y, w = gauss01(n)
    q = y * q_edge
    states = 3 * q**2 * q_edge * w / (2 * np.pi**2)
    omega = omega_of(y)
    speed = sound_speed * np.cos(np.pi * y / 2)
    x = const.hbar * omega / (const.k * temperature)
    cap = states * const.k * x**2 * np.exp(x) / np.expm1(x)**2
    shape = speed / omega**power
    path = shape * 3 * k_bulk / np.sum(cap * speed * shape) * 1e9
    heat_share = cap * speed * path * 1e-9 / (3 * k_bulk)
    return dict(y=y, q=q, states=states, omega=omega, speed=speed,
                cap=cap, path=path, heat=heat_share)


def model_ratio(m):
    return np.sum(m["heat"] * film_ratio(thickness / m["path"]))


model = acoustic_model(2)
cap_ac = np.sum(model["cap"])
speed_ac = np.sum(model["cap"] * model["speed"]) / cap_ac
path_ac = 3 * k_bulk / (cap_ac * speed_ac) * 1e9
ratio_model = model_ratio(model)
path_model = invert_path(ratio_model, thickness)
ratio_linear = model_ratio(acoustic_model(1))
mesh_shift = abs(model_ratio(acoustic_model(2, 800)) - ratio_model)


def energy(temp):
    x = const.hbar * model["omega"] / (const.k * temp)
    return np.sum(model["states"] * const.hbar * model["omega"] / np.expm1(x))


slope = (energy(temperature + 0.1) - energy(temperature - 0.1)) / 0.2
assert abs(slope / cap_ac - 1) < 1e-5
step = 1e-5
numeric_speed = (omega_of(model["y"] + step) - omega_of(model["y"] - step)) / (
    2 * step * q_edge)
assert np.allclose(numeric_speed, model["speed"], atol=1e-3)
assert path_kin < path_ac < path_model
assert ratio_model < film_ratio(thickness / path_ac)
assert mesh_shift < 1e-4

# ---------- neglected effects ----------
# mirror is the specular fraction at normal incidence, used here at every angle.
# This badly understates how much specular reflection raises the film ratio:
# grazing phonons reflect more specularly.
# With the angle in the phase (q -> q mu), the model film ratio is about 0.39,
# if the wall is treated as locally flat, which is least secure at grazing angles.
mirror = np.exp(-4 * (model["q"] * roughness * 1e-9)**2)
mirror_mean = np.sum(model["heat"] * mirror)
ratio_mirror = np.sum(
    model["heat"] * specular_ratio(thickness / model["path"], mirror))
path_p = invert_path(ratio, thickness, p=0.2)
wavelength = const.h * sound_speed / (const.k * temperature) * 1e9
ratio_hot = float(film_ratio(thickness / (path_fs * temperature / 400)))
assert ratio_mirror > ratio_model and path_p > path_fs

# ---------- output ----------
print(f"film thickness: {thickness:.1f} nm")
print(f"given film/bulk ratio: {ratio:.3f}")
print(f"bulk conductivity: {k_bulk:.0f} W/(m K)")
print(f"film conductivity: {ratio * k_bulk:.1f} W/(m K)")
print(f"total heat capacity: {heat_capacity / 1e6:.2f} MJ/(m^3 K)")
print(f"sound speed: {sound_speed:.0f} m/s")
print(f"temperature: {temperature:.0f} K")
print(f"kinetic path: {path_kin:.1f} nm")
print(f"inverted delta: {delta_fs:.5f}")
print(f"inverted path: {path_fs:.1f} nm = {path_fs * 10:.0f} angstrom")
print(f"inverted / kinetic path: {path_fs / path_kin:.2f}")
print(f"ratio from transport equation at this delta: {transport_value:.5f}")
print(f"thin-film series at this delta: {thin_series(delta_fs):.5f}")
print("hand iterates of delta:", " ".join(f"{x:.5f}" for x in iterates[:6]))
print(f"hand iteration, last delta: {iterates[-1]:.5f}")
print(f"film ratio if path is kinetic: {ratio_from_kin:.3f}")
print(f"film conductivity then: {ratio_from_kin * k_bulk:.1f} W/(m K)")
print(f"path from thick-film formula (misused): {path_thick:.1f} nm")
print(f"delta of that path: {thickness / path_thick:.3f}")
print(f"true film ratio for that path: {ratio_at_thick:.3f}")
for r in (0.13, 0.17):
    print(f"inverted path for ratio {r:.2f}: {invert_path(r, thickness):.0f} nm")
print(f"model lattice constant: {lattice_constant:.3f} nm")
print(f"model top phonon energy: {const.hbar * omega_top / const.e:.4f} eV")
print(f"model acoustic heat capacity: {cap_ac / 1e6:.3f} MJ/(m^3 K)")
print(f"model mean group speed: {speed_ac:.0f} m/s")
print(f"model mean path (heat capacity x speed): {path_ac:.1f} nm")
print(f"gray film ratio at model mean path: "
      f"{float(film_ratio(thickness / path_ac)):.4f}")
print(f"model film ratio, rate ~ omega^2: {ratio_model:.4f}")
print(f"gray path inverted from model ratio: {path_model:.1f} nm")
print(f"model factor from heat capacity and speed: {path_ac / path_kin:.2f}")
print(f"model factor from spread of paths: {path_model / path_ac:.2f}")
print(f"model film ratio, rate ~ omega: {ratio_linear:.4f}")
print(f"model ratio shift, 400 to 800 mesh points: {mesh_shift:.1e}")
print(f"wall roughness for specular check: {roughness:.1f} nm")
print(f"heat-weighted specular fraction at normal incidence: {mirror_mean:.3f}")
print(f"model film ratio, normal-incidence p at all angles: {ratio_mirror:.4f}")
print(f"gray inverted path if p = 0.2: {path_p:.0f} nm")
print(f"thermal wavelength h v/(k_B T): {wavelength:.2f} nm")
print(f"thickness / thermal wavelength: {thickness / wavelength:.1f}")
print(f"gray film ratio at 400 K, path ~ 1/T: {ratio_hot:.3f}")
print("tests ok")
```

Running it gives:

```
film thickness: 20.0 nm
given film/bulk ratio: 0.150
bulk conductivity: 148 W/(m K)
film conductivity: 22.2 W/(m K)
total heat capacity: 1.66 MJ/(m^3 K)
sound speed: 6200 m/s
temperature: 300 K
kinetic path: 43.1 nm
inverted delta: 0.06153
inverted path: 325.1 nm = 3251 angstrom
inverted / kinetic path: 7.53
ratio from transport equation at this delta: 0.15000
thin-film series at this delta: 0.15007
hand iterates of delta: 0.10000 0.07094 0.06408 0.06222 0.06170 0.06155
hand iteration, last delta: 0.06149
film ratio if path is kinetic: 0.504
film conductivity then: 74.6 W/(m K)
path from thick-film formula (misused): 45.3 nm
delta of that path: 0.441
true film ratio for that path: 0.493
inverted path for ratio 0.13: 397 nm
inverted path for ratio 0.17: 272 nm
model lattice constant: 0.543 nm
model top phonon energy: 0.0296 eV
model acoustic heat capacity: 0.949 MJ/(m^3 K)
model mean group speed: 2281 m/s
model mean path (heat capacity x speed): 205.2 nm
gray film ratio at model mean path: 0.2056
model film ratio, rate ~ omega^2: 0.1547
gray path inverted from model ratio: 311.0 nm
model factor from heat capacity and speed: 4.76
model factor from spread of paths: 1.52
model film ratio, rate ~ omega: 0.1853
model ratio shift, 400 to 800 mesh points: 1.5e-13
wall roughness for specular check: 0.3 nm
heat-weighted specular fraction at normal incidence: 0.232
model film ratio, normal-incidence p at all angles: 0.1711
gray inverted path if p = 0.2: 465 nm
thermal wavelength h v/(k_B T): 0.99 nm
thickness / thermal wavelength: 20.2
gray film ratio at 400 K, path ~ 1/T: 0.183
tests ok
```
